# Metal removal by periodic and random stripping of a parabolic oxide: a numerical check

```python
"""
Result under test: metal removal when every contact strips a parabolic oxide.
  Oxide growth: dx/dt = K/(2x), hence x^2 = K t from bare metal.
  Equally spaced contacts: removal rate = sqrt(K f) / V
  Poisson contacts:        removal rate = (sqrt(pi)/2) sqrt(K f) / V
Symbols: x oxide thickness (nm), K parabolic constant (nm^2/s), f mean
frequency of stripping contacts at one site (1/s), V oxide volume formed
per volume of metal consumed. Material inputs are rough; K and f are round
model values, not fitted to copper: this K would grow about 49 nm of oxide
in a minute without polishing or dissolution, while films on copper in
slurries are typically a few nanometres thick.
"""
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp, trapezoid
from scipy.special import erfc, gamma

K = 40.0
f = 1.0
cell_cu = 0.361       # nm, fcc Cu, four Cu atoms per cell
cell_oxide = 0.427    # nm, Cu2O, four Cu atoms per cell
V = (cell_oxide / cell_cu) ** 3
poisson_factor = np.sqrt(np.pi) / 2
film_periodic = np.sqrt(K / f)
film_poisson = poisson_factor * film_periodic
rate_periodic = np.sqrt(K * f) / V
rate_poisson = poisson_factor * rate_periodic


# Periodic contacts: integrate the growth equation between strips.
def grown_film(interval):
    # The tiny starting film avoids the infinite speed at zero thickness.
    run = solve_ivp(lambda t, x: K / (2 * x), (0, interval), [1e-3],
                    method="LSODA", rtol=1e-9, atol=1e-11)
    assert run.success
    return run.y[0, -1]


sweep = []
for freq in (0.25, 1.0, 4.0, 16.0):
    integrated = freq * grown_film(1 / freq) / V
    assert np.isclose(integrated, np.sqrt(K * freq) / V, rtol=1e-4)
    sweep.append((freq, integrated * 60))

# Poisson contacts: average growth speed over the ages of the film.
def weighted_speed(age):
    return f * np.exp(-f * age) * np.sqrt(K) / (2 * np.sqrt(age))


age_average = quad(weighted_speed, 0, 1)[0] + quad(weighted_speed, 1, np.inf)[0]
assert np.isclose(age_average / V, rate_poisson, rtol=1e-6)


# Gamma-distributed intervals of unit mean: small shape means bursts.
def gamma_factor(shape):
    return gamma(shape + 0.5) / (gamma(shape) * np.sqrt(shape))


def gamma_factor_quadrature(shape):
    def integrand(root):
        interval = root ** 2
        density = (shape ** shape * interval ** (shape - 1)
                   * np.exp(-shape * interval) / gamma(shape))
        return root * density * 2 * root
    return quad(integrand, 0, 12)[0]


for shape in (0.5, 1.0, 4.0):
    assert np.isclose(gamma_factor(shape), gamma_factor_quadrature(shape),
                      rtol=1e-6)
    assert gamma_factor(shape) < 1
assert gamma_factor(0.5) < gamma_factor(1.0) < gamma_factor(4.0)

# Random contact times at many independent sites, all bare at the start.
rng = np.random.default_rng(12)
sites = 20000


def simulate(freq, duration):
    removed = np.empty(sites)
    for i in range(sites):
        times = np.sort(rng.uniform(0, duration, rng.poisson(freq * duration)))
        intervals = np.diff(times, prepend=0.0)
        removed[i] = np.sqrt(K * intervals).sum() / V
    return removed.mean(), removed.std()


def spread_formula(duration):
    return np.sqrt((1 - np.pi / 4) * K * duration) / V


simulated = {}
# End effects in the spread fall with the number of contacts.
for freq, duration, tolerance in ((1, 60, 0.05), (1, 400, 0.025),
                                  (4, 100, 0.025)):
    mean, spread = simulate(freq, duration)
    simulated[freq, duration] = mean, spread
    long_run = poisson_factor * np.sqrt(K * freq) / V * duration
    half_strip = 0.5 * poisson_factor * np.sqrt(K / freq) / V
    assert abs(mean - long_run + half_strip) < 5 * spread / np.sqrt(sites)
    assert np.isclose(spread, spread_formula(duration), rtol=tolerance)


# Other growth laws: slowness is the time needed per nm of added film.
def stripped_film(slowness, freq):
    x = np.linspace(1e-6, 7 * np.sqrt(K / freq), 40001)
    time = cumulative_trapezoid(slowness(x), x, initial=0)
    periodic = np.interp(1 / freq, time, x)
    poisson = trapezoid(np.exp(-freq * time), x)
    return periodic, poisson


def local_exponent(slowness, freq):
    low = stripped_film(slowness, freq / 1.05)[1] * freq / 1.05
    high = stripped_film(slowness, freq * 1.05)[1] * freq * 1.05
    return np.log(high / low) / (2 * np.log(1.05))


check = stripped_film(lambda x: 2 * x / K, f)
assert np.allclose(check, (film_periodic, film_poisson), rtol=1e-5)

# Interface-limited start of growth.
start_speed = 50.0    # nm/s of oxide
A = K / start_speed


def interface_law(x):
    return (2 * x + A) / K


def erfc_mean(linear_term):
    z = linear_term / 2 * np.sqrt(f / K)
    return film_poisson * np.exp(z ** 2) * erfc(z)


interface = stripped_film(interface_law, f)
assert np.isclose(interface[1], erfc_mean(A), rtol=1e-5)

# One oxide layer left behind by each contact.
layer = cell_oxide / 2
residual = stripped_film(lambda gain: 2 * (gain + layer) / K, f)
assert np.isclose(residual[1], erfc_mean(2 * layer), rtol=1e-5)

# High-field ion transport: speed = K sinh(s/x) / (2 s).
film_voltage = 0.3    # V
hop_length = 0.3      # nm
temperature = 298.0   # K
field_length = (charge * film_voltage * hop_length
                / (2 * boltzmann * temperature))


def field_law(x):
    u = field_length / x
    inverse_sinh = 2 * np.exp(-u) / (1 - np.exp(-2 * u))
    return 2 * field_length / K * inverse_sinh


high_field = stripped_film(field_law, f)
exponents = {name: (local_exponent(law, 1.0), local_exponent(law, 100.0))
             for name, law in (("interface", interface_law),
                               ("high field", field_law))}
assert exponents["interface"][1] < exponents["interface"][0] < 0.5
assert exponents["high field"][1] > exponents["high field"][0] > 0.5

# Dissolution: metal consumed includes oxide dissolved between contacts.
metal_etch = 10.0     # nm/min
d = metal_etch / 60 * V
standing = stripped_film(lambda x: 2 * x / (K - 2 * d * x), f)
dissolving = tuple(film + d / f for film in standing)
for total, plain in zip(dissolving, (film_periodic, film_poisson)):
    assert np.isclose(f * (total - plain), d / 3, rtol=0.05)

# Contact duration and frictional heating.
contact_length = 50e-6    # m
sliding_speed = 1.0       # m/s
contact_time = contact_length / sliding_speed
activation = 0.5          # eV
heating = 10.0            # K
heat_factor = np.exp(activation * charge / (2 * boltzmann)
                     * (1 / temperature - 1 / (temperature + heating)))

print(f"parabolic constant K: {K:.1f} nm^2/s")
print(f"stripping frequency f: {f:.1f} 1/s")
print(f"Cu cell edge (rough): {cell_cu:.3f} nm")
print(f"Cu2O cell edge (rough): {cell_oxide:.3f} nm")
print(f"oxide/metal volume ratio V: {V:.3f}")
print(f"film stripped, periodic: {film_periodic:.3f} nm")
print(f"mean film stripped, Poisson: {film_poisson:.3f} nm")
print(f"metal per strip, periodic: {film_periodic / V:.3f} nm")
print(f"mean metal per strip, Poisson: {film_poisson / V:.3f} nm")
print(f"removal, periodic: {rate_periodic:.3f} nm/s")
print(f"removal, periodic: {rate_periodic * 60:.1f} nm/min")
print(f"removal, Poisson: {rate_poisson:.3f} nm/s")
print(f"removal, Poisson: {rate_poisson * 60:.1f} nm/min")
print(f"age-average removal: {age_average / V * 60:.1f} nm/min")
print(f"Poisson factor sqrt(pi)/2: {poisson_factor:.4f}")
for freq, value in sweep:
    print(f"integrated periodic rate, f={freq:g} 1/s: {value:.1f} nm/min")
for shape in (0.5, 4.0):
    print(f"interval factor, gamma shape {shape:g}: {gamma_factor(shape):.4f}")
print(f"simulated sites: {sites}")
print(f"simulated mean removal, 60 s: {simulated[1, 60][0]:.1f} nm")
print(f"long-run rate times 60 s: {rate_poisson * 60:.1f} nm")
print(f"half a mean strip: {film_poisson / V / 2:.2f} nm")
print(f"simulated site spread, 60 s: {simulated[1, 60][1]:.1f} nm")
print(f"formula site spread, 60 s: {spread_formula(60):.1f} nm")
for freq, duration in ((1, 400), (4, 100)):
    print(f"spread f={freq} 1/s, {duration} s: simulated "
          f"{simulated[freq, duration][1]:.1f}, formula "
          f"{spread_formula(duration):.1f} nm")
print(f"initial oxide speed (rough): {start_speed:.1f} nm/s")
print(f"interface length A: {A:.2f} nm")
print(f"residual oxide layer: {layer:.4f} nm")
print(f"film voltage (rough): {film_voltage:.2f} V")
print(f"ion hop length (rough): {hop_length:.2f} nm")
print(f"slurry temperature: {temperature:.0f} K")
print(f"high-field length: {field_length:.2f} nm")
print(f"field in periodic film: {film_voltage / film_periodic * 10:.2f} MV/cm")
print(f"static metal etch (rough): {metal_etch:.1f} nm/min")
print("changes of removal: periodic, Poisson; then Poisson/periodic")
for name, films in (("interface", interface), ("residual layer", residual),
                    ("high field", high_field), ("dissolution", dissolving)):
    change_periodic = 100 * (films[0] / film_periodic - 1)
    change_poisson = 100 * (films[1] / film_poisson - 1)
    print(f"{name}: {change_periodic:+.1f} %, {change_poisson:+.1f} %; "
          f"{films[1] / films[0]:.3f}")
for name, (slow, fast) in exponents.items():
    print(f"Poisson exponent, {name}: {slow:.3f} at 1/s, {fast:.3f} at 100/s")
print(f"parabolic film at 100/s, periodic: {np.sqrt(K / 100):.2f} nm")
print(f"contact length (rough): {contact_length * 1e6:.0f} um")
print(f"sliding speed (rough): {sliding_speed:.1f} m/s")
print(f"fraction of time in contact: {f * contact_time:.1e}")
print(f"activation energy of K (rough): {activation:.2f} eV")
print(f"frictional heating (rough): {heating:.0f} K")
print(f"removal factor from heating: {heat_factor:.2f}")
print("no test failed")
```

It prints:

```
parabolic constant K: 40.0 nm^2/s
stripping frequency f: 1.0 1/s
Cu cell edge (rough): 0.361 nm
Cu2O cell edge (rough): 0.427 nm
oxide/metal volume ratio V: 1.655
film stripped, periodic: 6.325 nm
mean film stripped, Poisson: 5.605 nm
metal per strip, periodic: 3.822 nm
mean metal per strip, Poisson: 3.387 nm
removal, periodic: 3.822 nm/s
removal, periodic: 229.3 nm/min
removal, Poisson: 3.387 nm/s
removal, Poisson: 203.2 nm/min
age-average removal: 203.2 nm/min
Poisson factor sqrt(pi)/2: 0.8862
integrated periodic rate, f=0.25 1/s: 114.7 nm/min
integrated periodic rate, f=1 1/s: 229.3 nm/min
integrated periodic rate, f=4 1/s: 458.6 nm/min
integrated periodic rate, f=16 1/s: 917.2 nm/min
interval factor, gamma shape 0.5: 0.7979
interval factor, gamma shape 4: 0.9693
simulated sites: 20000
simulated mean removal, 60 s: 201.6 nm
long-run rate times 60 s: 203.2 nm
half a mean strip: 1.69 nm
simulated site spread, 60 s: 13.9 nm
formula site spread, 60 s: 13.7 nm
spread f=1 1/s, 400 s: simulated 35.3, formula 35.4 nm
spread f=4 1/s, 100 s: simulated 17.9, formula 17.7 nm
initial oxide speed (rough): 50.0 nm/s
interface length A: 0.80 nm
residual oxide layer: 0.2135 nm
film voltage (rough): 0.30 V
ion hop length (rough): 0.30 nm
slurry temperature: 298 K
high-field length: 1.75 nm
field in periodic film: 0.47 MV/cm
static metal etch (rough): 10.0 nm/min
changes of removal: periodic, Poisson; then Poisson/periodic
interface: -6.1 %, -6.8 %; 0.880
residual layer: -3.3 %, -3.7 %; 0.883
high field: +2.9 %, +3.9 %; 0.894
dissolution: +1.5 %, +1.7 %; 0.888
Poisson exponent, interface: 0.466 at 1/s, 0.255 at 100/s
Poisson exponent, high field: 0.528 at 1/s, 0.707 at 100/s
parabolic film at 100/s, periodic: 0.63 nm
contact length (rough): 50 um
sliding speed (rough): 1.0 m/s
fraction of time in contact: 5.0e-05
activation energy of K (rough): 0.50 eV
frictional heating (rough): 10 K
removal factor from heating: 1.37
no test failed
```
